**Exponential band tail: total density, filling and sensitivity**

The program tests that a tail $g=g_0e^{-d/w}$, with $d$ the depth below the band edge, $g_0$ the edge density and $w$ the e-folding energy, holds $N=g_0w$ states per unit volume. For $g_0=1.55\times10^{20}\ \mathrm{cm^{-3}\,eV^{-1}}$ and $w=0.013$ eV the output gives $N=2.015\times10^{18}\ \mathrm{cm^{-3}}$. Assertions compare quadrature of the defining integrals with the formulas for the total, the depth distribution, the mean depth, the per-decade reading of the width, a shifted edge and a half-Gaussian tail; the median depth is found by a root search. The filled fraction with the Fermi level at the edge, 0.614 at 300 K when repulsion between electrons on the same site is neglected, is checked against an alternating series. The formula for a Fermi level 0.20 eV below the edge agrees with the full Fermi integral to 0.35 %. The parabolic band density is checked by counting plane waves in a periodic box, and the band electron density against its zeta-function value. The output also shows that lowering the edge by 0.005 eV changes $N$ by a factor of 0.68, and that raising it by as much gives a factor of 1.47 if the exponential continues above the old edge. With the parabolic band density there instead, the upward factor would be 1.16.

## Numerical verification

```python
# Result under test: an exponential band tail g(d) = g0*exp(-d/w), with d >= 0
# the depth below the band edge, holds N = g0*w states per unit volume.
# g0: density of states at the edge (spin included), w: e-folding energy.
# Also tested: depth distribution, thermal filling and sizes of neglected effects.
# Energies are in eV and densities in cm^-3 unless a name ends in _au or _angstrom.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

edge_density = 1.55e20      # cm^-3 eV^-1
width = 0.013               # eV
gap = 3.1                   # eV, rough typical value
mass = 0.34                 # electron masses, rough typical value
temperature = 300.0         # K
fermi_depth = 0.2           # eV below the edge
edge_shift = 0.005          # eV

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr_cm = const.physical_constants["Bohr radius"][0] * 100.0
kT = const.k * temperature / const.e


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


def tail(depth):
    return edge_density * np.exp(-depth / width)


def integrate(function, low, high):
    return quad(function, low, high, epsabs=0.0, epsrel=1e-10, limit=300)[0]


far = 60.0 * width          # the rest of the tail is below 1e-26 of the total

# Total density: quadrature against the product
total = edge_density * width
total_quad = integrate(tail, 0.0, far)
assert close(total_quad, total, 1e-8)
assert abs(total_quad / 2.0e18 - 1.0) < 0.025   # the rounded claim
missing_fraction = np.exp(-gap / width)
assert missing_fraction < 1e-12

# The same product in atomic units, converted back
edge_density_au = edge_density * bohr_cm**3 * hartree
width_au = width / hartree
total_au = edge_density_au * width_au
assert close(total_au / bohr_cm**3, total_quad, 1e-8)
total_angstrom = total * 1e-24
volume_per_state = 1.0 / total_angstrom
spacing = volume_per_state ** (1.0 / 3.0)

# Depth distribution
depths = [0.013, 0.026, 0.039, 0.065]
deeper = [total * np.exp(-d / width) for d in depths]
for d, value in zip(depths, deeper):
    assert close(integrate(tail, d, d + far), value, 1e-8)
    assert close(integrate(tail, 0.0, d), total - value, 1e-8)
mean_depth = integrate(lambda d: d * tail(d), 0.0, far) / total_quad
assert close(mean_depth, width, 1e-8)
median_depth = brentq(
    lambda d: integrate(tail, 0.0, d) / total_quad - 0.5, 0.001, 0.1)
assert close(median_depth, width * np.log(2.0), 1e-7)

# Misreading the width as the energy per factor of ten
decade_total = integrate(
    lambda d: edge_density * 10.0 ** (-d / width), 0.0, far)
assert close(decade_total, total / np.log(10.0), 1e-8)


# Trapped electrons for a Fermi level at a given depth below the edge
def trapped(level_depth):
    return integrate(
        lambda d: tail(d) * expit((d - level_depth) / kT), 0.0, far)


trapped_edge = trapped(0.0)
filled_fraction = trapped_edge / total_quad
ratio = mp.mpf(width / kT)
series = float(mp.nsum(lambda n: (-1) ** int(n) / (1 + n * ratio),
                       [0, mp.inf], method="alternating"))
assert close(filled_fraction, series, 1e-7)
assert width < kT           # condition for the deep-level limit
trapped_deep = trapped(fermi_depth)
deep_limit = total * np.exp(-fermi_depth / kT) * kT / (kT - width)
# The limit drops the saturation of the Fermi function, under 1 percent here
assert close(deep_limit, trapped_deep, 0.01)

# Parabolic band density of states, spin included
band_factor = (np.sqrt(2.0) * mass**1.5 / np.pi**2
               / (bohr_cm**3 * hartree**1.5))   # cm^-3 eV^-1.5


def band(energy):
    return band_factor * np.sqrt(energy)


# Independent count of plane waves in a periodic box
box_au = 5000.0
top_energy = 0.1
n = np.arange(-45, 46)
n_squared = (n[:, None, None]**2 + n[None, :, None]**2
             + n[None, None, :]**2)
levels = hartree * (2 * np.pi / box_au)**2 * n_squared / (2 * mass)
assert levels[0, 45, 45] > top_energy           # the grid encloses the sphere
counted = 2 * np.count_nonzero(levels < top_energy) / (box_au * bohr_cm)**3
# Counting points in a finite sphere leaves a surface error well below 0.5 percent
assert close(counted, integrate(band, 0.0, top_energy), 0.005)

match_energy = brentq(lambda e: band(e) - edge_density, 1e-8, 1.0)
assert close(match_energy, (edge_density / band_factor)**2, 1e-6)

# Free electrons with the Fermi level at the edge; energy = u*u
free_edge = integrate(
    lambda u: 2 * u * band(u * u) * expit(-u * u / kT),
    0.0, np.sqrt(60.0 * kT))
free_formula = (band_factor * kT**1.5 * float(mp.gamma(1.5))
                * float(mp.altzeta(1.5)))
assert close(free_edge, free_formula, 1e-7)

# Edge position and tail shape
raised = integrate(tail, -edge_shift, far)
lowered = integrate(tail, edge_shift, far)
assert close(raised, total * np.exp(edge_shift / width), 1e-8)
assert close(lowered, total * np.exp(-edge_shift / width), 1e-8)
gaussian_total = integrate(
    lambda d: edge_density * np.exp(-d * d / (2 * width**2)),
    0.0, 12 * width)
assert close(gaussian_total, total * np.sqrt(np.pi / 2), 1e-8)

print(f"edge density g0: {edge_density:.3e} cm^-3 eV^-1")
print(f"tail width w: {width:.3f} eV")
print(f"gap (rough): {gap:.1f} eV")
print(f"effective mass (rough): {mass:.2f} electron masses")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"total, product g0*w: {total:.4e} cm^-3")
print(f"total, quadrature: {total_quad:.4e} cm^-3")
print(f"total, converted: {total_angstrom:.4e} angstrom^-3")
print(f"g0 in atomic units: {edge_density_au:.4e} hartree^-1 bohr^-3")
print(f"w in atomic units: {width_au:.4e} hartree")
print(f"total in atomic units: {total_au:.4e} bohr^-3")
print(f"volume per state: {volume_per_state:.3e} angstrom^3")
print(f"side of that cube: {spacing:.1f} angstrom")
print(f"fraction cut off by the gap: {missing_fraction:.1e}")
for d, value in zip(depths, deeper):
    print(f"deeper than {d:.3f} eV: {value:.3e} cm^-3, "
          f"fraction {value / total:.4f}")
print(f"mean depth: {mean_depth:.5f} eV")
print(f"median depth: {median_depth:.5f} eV")
print(f"total if w were per decade: {decade_total:.3e} cm^-3")
print(f"filled fraction, Fermi level at edge: {filled_fraction:.4f}")
print(f"trapped, Fermi level at edge: {trapped_edge:.3e} cm^-3")
print(f"free, Fermi level at edge: {free_edge:.3e} cm^-3")
print(f"free/trapped ratio at edge: {free_edge / trapped_edge:.2f}")
print(f"deeper Fermi level, depth: {fermi_depth:.2f} eV")
print(f"trapped there, full integral: {trapped_deep:.4e} cm^-3")
print(f"trapped there, limit formula: {deep_limit:.4e} cm^-3")
print(f"limit formula error: {100 * (deep_limit / trapped_deep - 1):.2f} %")
print(f"band density equals g0 at: {match_energy:.4f} eV above edge")
print(f"edge shift tried: {edge_shift:.3f} eV")
print(f"total, edge raised, exponential continued: {raised:.3e} cm^-3, "
      f"factor {raised / total:.3f}")
print(f"total, edge lowered: {lowered:.3e} cm^-3, "
      f"factor {lowered / total:.3f}")
print(f"total, half-Gaussian tail: {gaussian_total:.3e} cm^-3, "
      f"factor {gaussian_total / total:.3f}")
print("finished without a failed check")
```

Printed output:

```
edge density g0: 1.550e+20 cm^-3 eV^-1
tail width w: 0.013 eV
gap (rough): 3.1 eV
effective mass (rough): 0.34 electron masses
temperature: 300 K
thermal energy kT: 0.02585 eV
total, product g0*w: 2.0150e+18 cm^-3
total, quadrature: 2.0150e+18 cm^-3
total, converted: 2.0150e-06 angstrom^-3
g0 in atomic units: 6.2501e-04 hartree^-1 bohr^-3
w in atomic units: 4.7774e-04 hartree
total in atomic units: 2.9859e-07 bohr^-3
volume per state: 4.963e+05 angstrom^3
side of that cube: 79.2 angstrom
fraction cut off by the gap: 2.7e-104
deeper than 0.013 eV: 7.413e+17 cm^-3, fraction 0.3679
deeper than 0.026 eV: 2.727e+17 cm^-3, fraction 0.1353
deeper than 0.039 eV: 1.003e+17 cm^-3, fraction 0.0498
deeper than 0.065 eV: 1.358e+16 cm^-3, fraction 0.0067
mean depth: 0.01300 eV
median depth: 0.00901 eV
total if w were per decade: 8.751e+17 cm^-3
filled fraction, Fermi level at edge: 0.6143
trapped, Fermi level at edge: 1.238e+18 cm^-3
free, Fermi level at edge: 3.807e+18 cm^-3
free/trapped ratio at edge: 3.08
deeper Fermi level, depth: 0.20 eV
trapped there, full integral: 1.7637e+15 cm^-3
trapped there, limit formula: 1.7699e+15 cm^-3
limit formula error: 0.35 %
band density equals g0 at: 0.0132 eV above edge
edge shift tried: 0.005 eV
total, edge raised, exponential continued: 2.960e+18 cm^-3, factor 1.469
total, edge lowered: 1.372e+18 cm^-3, factor 0.681
total, half-Gaussian tail: 2.525e+18 cm^-3, factor 1.253
finished without a failed check
```
